# Why titania nucleates as rutile on ruthenium dioxide

## 1. A neutral substrate: anatase wins

Consider a thin disordered TiO₂ layer crystallizing on a substrate that has no preference between disordered and crystalline material. A nucleus then sits on it as a half sphere of radius $r$. Its base costs nothing, because one interface replaces another of equal energy.

Let $g>0$ be the energy released per volume on crystallizing and $\gamma$ the energy per area between crystal and disordered TiO₂. Then

$$\Delta G(r)=-\frac{2\pi}{3}r^3g+2\pi r^2\gamma .$$

Setting $d\Delta G/dr=-2\pi r^2g+4\pi r\gamma=0$ gives $r^*=2\gamma/g$. Inserting this,

$$\Delta G^*=-\frac{16\pi}{3}\frac{\gamma^3}{g^2}+8\pi\frac{\gamma^3}{g^2}=\frac{8\pi}{3}\frac{\gamma^3}{g^2}.$$

The surface energy enters cubed, the driving force only squared. This can favour the less stable phase.

The model takes rutile to be 30 meV per TiO₂ more stable than anatase, a rough size. The other energies are round choices: 0.25 eV per TiO₂ released on forming anatase, $\gamma=0.30$ J/m² for anatase and 0.40 J/m² for rutile. Rough lattice constants give volumes per TiO₂ of $a^2c/4=0.0340$ nm³ for anatase and $a^2c/2=0.0312$ nm³ for rutile. Hence

$$g_A=\frac{0.25}{0.0340}\approx7.36,\qquad g_R=\frac{0.28}{0.0312}\approx8.98\ \text{eV/nm}^3 .$$

The barriers are 1.02 eV for anatase and 1.62 eV for rutile. In this model anatase forms first although rutile is more stable. RuO₂ must reverse this order, and three contributions matter: structure, mismatch and interface energy.

## 2. Shared structure

Both TiO₂ phases consist of TiO₆ octahedra, joined differently. In rutile each octahedron shares 2 edges and 8 further corners with its neighbours; in anatase it shares 4 edges and 4 further corners. RuO₂ has the rutile numbers, 2 and 8. Rutile TiO₂ can therefore continue the electrode's octahedral network, with Ti taking the place of Ru. Anatase must change the linkage at the interface.

The lattice periods show the same contrast. Let $N$ film lattice points at positions $\mathbf R_j$ lie on a surface with reciprocal vector $\mathbf G$. Their locking to that period is

$$S(\mathbf G)=\frac1N\left|\sum_j e^{i\mathbf G\cdot\mathbf R_j}\right| .$$

It is 1 when every point sits at the same phase of the substrate and near 0 when the phases cancel. I average $S$ over the two basic periods of RuO₂(110), and search over rotations and over axial strains up to 5.07%.

For islands of 3 nm radius the best rutile value is 1.00. The best anatase value found is 0.52, for its (100) face; the other three faces tried give 0.10 or less. At 2 nm the (100) value is 0.53, so the contrast does not hinge on island size in this range. One locked period out of two gives an average of about one half, and one can lock here: $9.51/3=3.17$ Å lies close to the RuO₂ period of 3.11 Å, and a compression of 1.9%, within the allowed strain, makes them equal.

This is geometry, not a calculation of interface energy. For islands of a few nanometres it supports giving anatase the costlier interface, but does not say how much costlier. The critical nuclei found below have a base radius of only about 0.5 nm. So small an island holds just a few lattice points, and $S$ no longer separates the phases reliably; there the argument rests on the octahedral linkage.

## 3. Lattice mismatch: a penalty

Define mismatch as $f=L_{\rm RuO_2}/L_{\rm TiO_2}-1$, so that positive $f$ means a stretched film. With $a=4.59$, $c=2.96$ Å for TiO₂ and $a=4.49$, $c=3.11$ Å for RuO₂,

$$f_a=\frac{4.49}{4.59}-1=-2.18\%,\qquad f_c=\frac{3.11}{2.96}-1=+5.07\% .$$

On the (110) plane the film is compressed along $[1\bar10]$ and stretched along $[001]$. The electrode is taken as rigid, and the film is free to strain by $e$ along its normal.

Strains $f_a$ along $[1\bar10]$ and $e$ along $[110]$ correspond, in the crystal axes, to equal normal strains $(f_a+e)/2$ and an engineering shear $e-f_a$. Their elastic energy density is

$$\frac{C_{11}+C_{12}}4(f_a+e)^2+\frac{C_{66}}2(e-f_a)^2
=\frac{C_p}{2}(f_a^2+e^2)+C_mf_ae,$$

with $C_p=(C_{11}+C_{12})/2+C_{66}$ and $C_m=(C_{11}+C_{12})/2-C_{66}$. Adding the strain along $c$,

$$w=\frac{C_p}{2}(f_a^2+e^2)+C_mf_ae+\frac{C_{33}}2f_c^2+C_{13}f_c(f_a+e).$$

The free surface makes the normal stress vanish:

$$\frac{\partial w}{\partial e}=C_pe+C_mf_a+C_{13}f_c=0
\quad\Rightarrow\quad e=-\frac{C_mf_a+C_{13}f_c}{C_p}.$$

The terms containing $e$ are $C_pe^2/2+(C_mf_a+C_{13}f_c)e$, which at this $e$ equal $-(C_mf_a+C_{13}f_c)^2/(2C_p)$. So

$$w=\tfrac12\left(C_pf_a^2+C_{33}f_c^2+2C_{13}f_af_c\right)-\frac{(C_mf_a+C_{13}f_c)^2}{2C_p}.$$

The rough elastic constants give $C_p=412.5$, $C_m=32.5$, $C_{33}=480$ and $C_{13}=145$ GPa. The first part is 0.554 GPa, the relaxation removes 0.053 GPa, and $w=0.501$ GPa, or 97 meV per TiO₂.

That is about three times the 30 meV bulk preference for rutile. On this plane, coherent strain more than cancels rutile's bulk advantage. Mismatch does not drive the selection; it opposes it.

The plane matters. In (101) the second in-plane length is $\sqrt{a^2+c^2}$, where the short $a$ and long $c$ of RuO₂ compensate: it is 5.46 Å in both crystals. Only the −2.18% mismatch along $[010]$ remains, and the strain energy falls to 9.5 meV per TiO₂ when out-of-plane shear may relax as well. The opposite signs cause this cancellation. It does not depend on the rounding: any lattice constants that round to these values leave a mismatch below 0.3% along this direction.

## 4. Interface energy

Now let the substrate have a preference. Write $\gamma_{cS}$ for crystal on substrate, $\gamma_{aS}$ for disordered TiO₂ on substrate, and $\gamma$ for crystal against disordered TiO₂. The nucleus is a spherical cap with contact angle $\theta$, and $q=\cos\theta$.

If the contact line advances by a small distance $\delta$ at fixed volume, each unit of its length changes the energy by $(\gamma_{cS}-\gamma_{aS}+\gamma q)\delta$. At the best shape this vanishes:

$$q=\frac{\gamma_{aS}-\gamma_{cS}}{\gamma}.$$

The cap has curved area $2\pi r^2(1-q)$, base area $\pi r^2(1-q^2)$ and volume $\pi r^3(2+q)(1-q)^2/3$. Since $\gamma_{cS}-\gamma_{aS}=-\gamma q$, its total interface cost is

$$\pi r^2\gamma\left[2(1-q)-q(1-q^2)\right]
=\pi r^2\gamma(1-q)(2-q-q^2)
=\pi r^2\gamma(1-q)^2(2+q).$$

With $F=(2+q)(1-q)^2/4$ this becomes

$$\Delta G=F\left(4\pi r^2\gamma-\frac{4\pi}{3}r^3g\right).$$

The maximum is again at $r^*=2\gamma/g$, and

$$\Delta G^*=\frac{16\pi}{3}\frac{\gamma^3}{g^2}F(q).$$

At $q=0$, $F=1/2$ and the half-sphere result returns. As $q\to1$ the crystal wets the substrate and the barrier vanishes. As $q\to-1$ the substrate gives no help.

For RuO₂ I choose $\gamma_{cS}=0.15$ J/m² for rutile, 0.50 J/m² for anatase and $\gamma_{aS}=0.45$ J/m². Then

$$q_R=\frac{0.45-0.15}{0.40}=0.75,\quad F_R=0.043;\qquad
q_A=\frac{0.45-0.50}{0.30}=-0.17,\quad F_A=0.62 .$$

Strain reduces the rutile driving force to $g_R-w$. For (110), $w=0.501$ GPa is 3.13 eV/nm³, leaving $8.98-3.13=5.85$ eV/nm³. Charging the whole film strain to a small nucleus can overstate the penalty, since an island can relax at its edges if the surrounding disordered TiO₂ yields.

The barriers are 1.27 eV for anatase and 0.33 eV for (110) rutile. With the same interface energy on every plane, (101) rutile has 0.15 eV.

## 5. Weighing the contributions

Take the interface advantage away by giving rutile the anatase value, 0.50 J/m², with all else fixed. Unstrained rutile then has a barrier of 1.92 eV, and strained (110) rutile 4.51 eV. Both exceed anatase's 1.27 eV.

- Strain raises the rutile barrier by $(8.98/5.85)^2\approx2.4$.
- The cheap interface lowers it by $4.51/0.33\approx14$.

With these inputs, the interface term therefore decides the outcome. Mismatch has only a permissive role: it must stay small enough for coherence to be affordable, so that the shared structure can supply the low interface energy. For (110) caps, mismatches 1.4 times as large would already give anatase the lower barrier.

The conclusion is conditional, and the figures in this paragraph are for cap-shaped nuclei. For (110), rutile has the lower barrier only if its interface with RuO₂ costs less than 0.257 J/m²; for (101) the threshold is 0.378 J/m². If all five interface energies err by 0.02 J/m² in the least favourable directions, rutile still leads by 0.21 eV on (110). With errors of 0.05 J/m² the order reverses on both planes, by 1.28 eV on (110) and 0.17 eV on (101). The crystallization energy matters too: with 0.10 eV per TiO₂ released on forming anatase, instead of 0.25 eV, strain takes so much of the driving force that anatase leads on (110). The model shows how a low interface energy can select rutile. That RuO₂ provides one is an input, made plausible by the shared structure; a firm prediction would need calculated interface energies.

At 523 K, where $k_BT=45$ meV, the barrier difference formally gives a rate ratio near $10^9$ for equal prefactors. This should not be read as a predicted rate. The critical nuclei contain about 10 TiO₂ units for anatase and 4 for rutile, too few for continuum theory to be quantitative. The (110) rutile cap would be only 0.21 nm high, less than one atomic layer of 0.32 nm. If the nucleus is instead a flat disc with upright walls, also costing $\gamma$ per area, a rutile disc one layer high has a barrier of 1.62 eV, and an anatase disc of the most favourable height 1.78 eV. With these inputs the order survives, but the lead on (110) shrinks from 0.94 to 0.16 eV, and errors of only 0.005 J/m² in the interface energies can reverse it. On (101), where the strain energy is small, a rutile disc one layer high has a barrier of 0.79 eV, and the lead stays near 1 eV; errors of 0.02 J/m² in the least favourable directions cut it to 0.31 eV, and errors of 0.05 J/m² reverse it. The (101) cap, 0.14 nm high, is also thinner than its atomic layer of 0.25 nm.

## 6. After nucleation: thickness and temperature

Compare continuous crystalline films containing the same amount of TiO₂, each still covered by disordered TiO₂, with $h$ the rutile thickness. The anatase film is taken as unstrained. The bulk preference is 0.154 GPa. Coherent (110) rutile saves $(0.30+0.50)-(0.40+0.15)=0.25$ J/m² in its two interfaces, but pays $0.501-0.154=0.347$ GPa in volume. It beats anatase for

$$h<\frac{0.25\ \text{J/m}^2}{0.347\ \text{GPa}}=0.72\ \text{nm}.$$

Rutile can instead relax and lose coherence. If its substrate interface then costs as much as anatase's, 0.50 J/m², the remaining handicap is $0.40-0.30=0.10$ J/m². Relaxed rutile wins for

$$h>\frac{0.10\ \text{J/m}^2}{0.154\ \text{GPa}}=0.65\ \text{nm}.$$

The ranges overlap, so some form of rutile is lower at every thickness in this model. The smallest margin is only 0.008 J/m², well within the uncertainty of the inputs. On (110), equilibrium alone is thus a weak argument near two atomic layers. The nucleation argument has a wider margin for cap-shaped nuclei, though it too rests on the chosen interface energies. On (101) the strain energy, 0.049 GPa, is below the bulk preference, so coherent rutile is lower at every thickness, by at least 0.25 J/m².

Conversion of anatase already formed does not explain the selection either, if its barrier is high. With a chosen barrier of 3.0 eV and attempt rate $\nu=10^{13}$ s⁻¹, the waiting time at 523 K is

$$\tau=\nu^{-1}e^{E/k_BT}\approx8\times10^{15}\ \text{s}.$$

A waiting time of one hour requires about 913 K. These numbers describe a single activated step and are very sensitive to $E$, but they show how a high barrier lets the first phase to nucleate persist at modest temperature.

## 7. The real capacitor

Rutile TiO₂ is indeed obtained by atomic layer deposition on RuO₂, or on Ru whose surface oxidizes during growth, at around 250 °C. The model describes a disordered layer that crystallizes afterwards; if the crystal instead grows directly on the electrode during deposition, these barriers do not apply. The lattice constants used here are typical of the real crystals; the interface energies are not established values. Real electrodes are polycrystalline and expose several planes, so the strain penalty varies from grain to grain. One assumption that can fail with large effect is a clean oxide surface. If the rutile template is missing, both the interface advantage and the coherent strain disappear. With the other energies held fixed, the rutile barrier becomes 1.92 eV against 1.27 eV, and the model returns to anatase.

The smaller omissions matter little for cap-shaped nuclei, but if all act against rutile they remove the narrow lead of a flat (110) disc; with the opposite signs they roughly double it. Using the finite (Green) strain in place of the linear one, with the same elastic constants, raises the (110) strain energy by 4.8%, while the logarithmic strain lowers it by 4.5%; without higher-order elastic constants the sign of this correction is not fixed. An assumed expansion difference of $5\times10^{-6}$ K⁻¹ shifts the mismatch by 0.11%, and an entropy difference of 0.1 $k_B$ per TiO₂ amounts to 4.5 meV. The real expansion is anisotropic: RuO₂ contracts along $c$ on heating while TiO₂ expands, which reduces the larger mismatch; a difference of $1.2\times10^{-5}$ K⁻¹ along $c$ would lower the (110) strain energy by about 10%.

Permittivity appears nowhere in these energies. It is a consequence of the phase, and the reason the phase matters. With rough permittivities of 80 for rutile and 40 for anatase, a 10 nm film has an equivalent SiO₂ thickness of $10\times3.9/80=0.49$ nm or 0.97 nm respectively. This ignores interfacial layers, and says nothing about leakage, which also limits how thin the film can be. The elastic constants and the chosen energies are listed in the numerical output.

## Calculated quantities

```
Rutile TiO2 a, c: 4.59, 2.96 A (rough)
RuO2 a, c: 4.49, 3.11 A (rough)
Anatase a, c: 3.78, 9.51 A (rough)
C11 C12 C13 C33 C44 C66: 270 175 145 480 125 190 GPa (rough)
RuO2: bonds 6, shared edges 2, corners 8
rutile: bonds 6, shared edges 2, corners 8
anatase: bonds 6, shared edges 4, corners 4
(110) mismatch (1, -1, 0) -2.18 %, (0, 0, 1) +5.07 %
(110) strain energy 0.501 GPa = 97.4 meV/TiO2
(100) mismatch (0, 1, 0) -2.18 %, (0, 0, 1) +5.07 %
(100) strain energy 0.497 GPa = 96.8 meV/TiO2
(001) mismatch (1, 0, 0) -2.18 %, (0, 1, 0) -2.18 %
(001) strain energy 0.170 GPa = 33.0 meV/TiO2
(101) mismatch (0, 1, 0) -2.18 %, (1, 0, -1) +0.00 %
(101) strain energy 0.049 GPa = 9.5 meV/TiO2
Bulk rutile preference: 30 meV/TiO2 = 0.154 GPa
Registry search strain limit: 5.07 %
Registry, radius 2 nm: rutile 1.00; anatase (101) 0.14, (100) 0.53, (001) 0.08, (110) 0.12
Registry, radius 3 nm: rutile 1.00; anatase (101) 0.10, (100) 0.52, (001) 0.05, (110) 0.08
Registry shift 2 to 3 nm, best anatase: -0.017
Crystal/disordered: rutile 0.40, anatase 0.30 J/m2
On RuO2: rutile 0.15, anatase 0.50, disordered 0.45 J/m2
Crystallization energy to anatase: 0.25 eV/TiO2
Driving force: anatase 7.36, free rutile 8.98, (110) 5.85, (101) 8.67 eV/nm3
cos(angle): rutile 0.750, anatase -0.167
Anatase barrier on RuO2: 1.27 eV
Rutile barriers on RuO2: (110) 0.33, (100) 0.32, (001) 0.18, (101) 0.15 eV
Nucleus size: anatase 10.1, rutile (110) 3.6 TiO2 units
Growth temperature 523 K, kT = 45.1 meV
log10 rate ratio rutile/anatase (110): 9.1
Neutral substrate: anatase 1.02, rutile 1.62 eV
No interface gain: rutile (110) 4.51, unstrained 1.92 eV
Threshold rutile/RuO2 energy: (110) 0.257, (101) 0.378 J/m2
Worst barrier gap, all errors 0.02 J/m2: (110) +0.21, (101) +0.65 eV
Worst barrier gap, all errors 0.05 J/m2: (110) -1.28, (101) -0.17 eV
(110) coherent rutile beats anatase below 0.72 nm
Relaxed rutile beats anatase above 0.65 nm
Largest rutile-minus-anatase film energy: -0.008 J/m2
Conversion barrier 3.0 eV, attempt rate 1e+13 1/s
Anatase conversion time at growth: 8.1e+15 s
Temperature for conversion in 1 hour: 913 K
Finite-strain shift of (110) strain energy: +4.8 %
Thermal mismatch for 5e-06 1/K: 0.11 %
Entropy term for 0.1 kB/TiO2: 4.5 meV/TiO2
Film 10 nm; permittivity rutile 80, anatase 40, SiO2 3.9 (rough)
Equivalent oxide: rutile 0.49, anatase 0.97 nm
```
